**Conversion of a silicon vacancy into a carbon vacancy–antisite pair in SiC**

The program tests that the conversion energy ΔE is independent of the atomic chemical potentials μ at fixed Fermi level E_F, and that it follows E_F through the charge difference q′ − q between pair and vacancy. It counts bonds in a periodic cell and diagonalizes a model of four interacting dangling orbitals with round parameters in the rough regime of 4H-SiC. It asserts the cancellation of μ, with the carbon vacancy as a control that does depend on μ, and compares the charge-level formula with direct minimisation over charge. It also asserts that the integrated mean-charge difference equals the change in free energy, and that enumerating all defect placements gives the factor of four in the equilibrium ratio. Further assertions cover the role of the silicon orbital energies and the Fermi-level shift caused by nitrogen donors. The output shows ΔE = −2.52, −0.65 and +1.04 eV at E_F = 0.3, 1.6 and 2.9 eV, with a change of sign at 2.08 eV. These values belong to the model and are not first-principles predictions for SiC; the program also prints the sizes of several neglected effects.

## Program and output

```python
"""
Result under test: the conversion V_Si -> V_C-C_Si (CAV) in SiC has an energy
that is independent of mu_Si and mu_C at fixed Fermi level E_F, and whose slope
with E_F is q(CAV) - q(V_Si).
Symbols: q = defect charge in units of e; E_F = Fermi level above the valence
edge (eV); mu = atomic chemical potential (eV); F = free energy (eV).
Model: nearest-neighbour bond energies plus four interacting dangling orbitals
around the empty site. Parameters are round, in the rough regime of 4H-SiC.
Energies are relative to atoms with one electron in each hybrid orbital.
"""
from functools import lru_cache
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erfc, logsumexp

KB = const.k / const.e
GAP = 3.2
EMPTY, SI, C = 0, 1, 2
BOND_SIC, BOND_CC, BOND_SISI = 3.2, 3.1, 2.3   # C-C bond is stretched
ORBITAL = {SI: 2.0, C: 0.45}
REPULSION = {SI: 0.7, C: 1.0}
HOPPING, CHARGING = 0.3, 0.5
MU_WIDTH = 0.6
MU_SI_RICH = -2 * BOND_SISI
MU_C_RICH = MU_SI_RICH - MU_WIDTH              # value of mu_Si when C-rich
BOND = np.zeros((3, 3))
BOND[SI, C] = BOND[C, SI] = BOND_SIC
BOND[C, C], BOND[SI, SI] = BOND_CC, BOND_SISI

# ---------- fermion operators for four orbitals with two spins ----------
def annihilator(k):
    result = np.eye(1)
    for j in range(8):
        if j < k:
            factor = np.diag([1.0, -1.0])
        elif j == k:
            factor = np.array([[0.0, 1.0], [0.0, 0.0]])
        else:
            factor = np.eye(2)
        result = np.kron(result, factor)
    return result

OPS = [annihilator(k) for k in range(8)]       # index = 2*orbital + spin
NUM = [a.T @ a for a in OPS]
N_DIAG = np.rint(np.diag(sum(NUM))).astype(int)
Q_DIAG = 4 - N_DIAG
HOP_MATRIX = sum(OPS[2 * i + s].T @ OPS[2 * j + s]
                 for i in range(4) for j in range(4) if i != j
                 for s in range(2))

@lru_cache(maxsize=None)
def electrons(orbitals, repulsions):
    """Hamiltonian, all energies, their charges, ground energy per charge."""
    h = -HOPPING * HOP_MATRIX + np.diag(0.5 * CHARGING * Q_DIAG**2)
    h = h - sum(orbitals) * np.eye(256)
    for i in range(4):
        h = h + orbitals[i] * (NUM[2 * i] + NUM[2 * i + 1])
        h = h + repulsions[i] * NUM[2 * i] @ NUM[2 * i + 1]
    energies, charges, ground = [], [], {}
    for n in range(9):
        index = np.where(N_DIAG == n)[0]
        values = np.linalg.eigvalsh(h[np.ix_(index, index)])
        energies.extend(values)
        charges.extend([4 - n] * len(values))
        ground[4 - n] = values[0]
    return h, np.array(energies), np.array(charges), ground

# ---------- crystal with periodic boundaries, lengths in a/4 ----------
def build_crystal(n):
    fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    cells = 4 * np.array(list(product(range(n), repeat=3)))
    si_sites = (cells[:, None, :] + fcc[None]).reshape(-1, 3)
    sites = np.vstack([si_sites, si_sites + 1])
    length = 4 * n
    d = sites[:, None] - sites[None]
    d = (d + length // 2) % length - length // 2
    bonded = (d**2).sum(-1) == 3
    species = np.array([SI] * len(si_sites) + [C] * len(si_sites))
    return species, bonded

def lattice_energy(species, bonded):
    return -0.5 * np.sum(bonded * BOND[species[:, None], species[None]])

def make_defect(crystal, changes):
    """changes: {site: new species}, exactly one site becoming empty."""
    perfect, bonded = crystal
    species = perfect.copy()
    for site, kind in changes.items():
        species[site] = kind
    vacancy = np.where(species == EMPTY)[0][0]
    around = sorted(int(x) for x in species[bonded[vacancy]])
    lattice = lattice_energy(species, bonded) - lattice_energy(perfect, bonded)
    added = [int(np.sum(species == k) - np.sum(perfect == k)) for k in (SI, C)]
    el = electrons(tuple(ORBITAL[k] for k in around),
                   tuple(REPULSION[k] for k in around))
    return {"lattice": lattice, "added": added, "el": el}

crystal = build_crystal(2)
perfect, bonded = crystal
n_si = int(np.sum(perfect == SI))
pair_energy = lattice_energy(perfect, bonded) / n_si
first_c = int(np.where(bonded[0])[0][0])
v_si = make_defect(crystal, {0: EMPTY})
cav = make_defect(crystal, {0: C, first_c: EMPTY})
v_c = make_defect(crystal, {first_c: EMPTY})

def atom_term(defect, mu_si):
    mu_c = pair_energy - mu_si
    return -defect["added"][0] * mu_si - defect["added"][1] * mu_c

def formation(defect, mu_si, ef):
    """Lowest formation energy and the charge that gives it."""
    base = defect["lattice"] + atom_term(defect, mu_si)
    return min((base + e + q * ef, q) for q, e in defect["el"][3].items())

def free_energy(defect, mu_si, ef, temp):
    _, energies, charges, _ = defect["el"]
    kt = KB * temp
    return (defect["lattice"] + atom_term(defect, mu_si)
            - kt * logsumexp(-(energies + charges * ef) / kt))

def conversion(ef, mu_si=MU_SI_RICH):
    return formation(cav, mu_si, ef)[0] - formation(v_si, mu_si, ef)[0]

def conversion_free(ef, temp, mu_si=MU_SI_RICH):
    return free_energy(cav, mu_si, ef, temp) - free_energy(v_si, mu_si, ef, temp)

# ---------- test: chemical potentials cancel, with a control ----------
ef_grid = np.linspace(0.0, GAP, 321)
mu_grid = np.linspace(MU_C_RICH, MU_SI_RICH, 5)
table = np.array([[conversion(ef, mu) for ef in ef_grid] for mu in mu_grid])
mu_spread = np.ptp(table, axis=0).max()
assert mu_spread < 1e-9
control = [formation(v_c, mu, 1.6)[0] - formation(v_si, mu, 1.6)[0]
           for mu in (MU_C_RICH, MU_SI_RICH)]
control_shift = control[1] - control[0]
assert abs(control_shift + 2 * MU_WIDTH) < 1e-9

# ---------- test: lattice part does not depend on cell size ----------
large = build_crystal(3)
large_c = int(np.where(large[1][0])[0][0])
large_step = (make_defect(large, {0: C, large_c: EMPTY})["lattice"]
              - make_defect(large, {0: EMPTY})["lattice"])
lattice_step = cav["lattice"] - v_si["lattice"]
cell_shift = large_step - lattice_step
assert abs(cell_shift) < 1e-8

# ---------- test: sum over charge levels against direct minimisation ----------
def charge_levels(defect):
    ground = defect["el"][3]
    return {q: ground[q] - ground[q + 1] for q in range(3, -5, -1)}

levels = {"V_Si": charge_levels(v_si), "CAV": charge_levels(cav)}
for values in levels.values():
    assert np.all(np.diff(list(values.values())) > 0)

def level_sum(values, ef):
    acceptors = sum(max(ef - e, 0.0) for q, e in values.items() if q < 0)
    donors = sum(max(e - ef, 0.0) for q, e in values.items() if q >= 0)
    return -acceptors - donors

neutral_step = lattice_step + cav["el"][3][0] - v_si["el"][3][0]
by_levels = np.array([neutral_step + level_sum(levels["CAV"], ef)
                      - level_sum(levels["V_Si"], ef) for ef in ef_grid])
assert np.max(np.abs(by_levels - table[0])) < 1e-9

# ---------- test: integrated mean charge gives the free-energy change ----------
T_ANNEAL = 1200.0
def mean_charge(defect, ef, temp):
    grand = defect["el"][0] + np.diag(Q_DIAG * ef)
    weights = np.diag(expm(-grand / (KB * temp)))
    return np.sum(weights * Q_DIAG) / np.sum(weights)

ef_low, ef_high = 1.0, 2.4
nodes, node_weights = np.polynomial.legendre.leggauss(24)
half = 0.5 * (ef_high - ef_low)
points = ef_low + half * (nodes + 1)
charge_integral = half * sum(
    w * (mean_charge(cav, x, T_ANNEAL) - mean_charge(v_si, x, T_ANNEAL))
    for x, w in zip(points, node_weights))
free_change = (conversion_free(ef_high, T_ANNEAL)
               - conversion_free(ef_low, T_ANNEAL))
assert abs(charge_integral - free_change) < 1e-5

# ---------- test: enumerate every placement in the cell ----------
si_list = np.where(perfect == SI)[0]
all_v = [make_defect(crystal, {s: EMPTY}) for s in si_list]
all_cav = [make_defect(crystal, {s: C, c: EMPTY})
           for s in si_list for c in np.where(bonded[s])[0]]
ef_test = 2.0
kt_anneal = KB * T_ANNEAL
def log_z(defect):
    _, energies, charges, _ = defect["el"]
    return logsumexp(-(energies + charges * ef_test) / kt_anneal)
formula_ratio = (np.log(4) - 3 * (BOND_SIC - BOND_CC) / kt_anneal
                 + log_z(cav) - log_z(v_si))
for mu in (MU_C_RICH, MU_SI_RICH):
    sums = [logsumexp([-free_energy(d, mu, ef_test, T_ANNEAL) / kt_anneal
                       for d in group]) for group in (all_cav, all_v)]
    assert abs(sums[0] - sums[1] - formula_ratio) < 1e-7

# ---------- test: higher Si orbitals make the pair more positive ----------
lowered = electrons((ORBITAL[C],) * 4, (REPULSION[SI],) * 3 + (REPULSION[C],))
q_lowered = min((e + q * 1.6, q) for q, e in lowered[3].items())[1]
q_v_mid = formation(v_si, MU_SI_RICH, 1.6)[1]
q_cav_mid = formation(cav, MU_SI_RICH, 1.6)[1]
assert q_lowered == q_v_mid and q_cav_mid > q_v_mid

# ---------- crossing Fermi level ----------
assert np.sum(np.diff(np.sign(table[0])) != 0) == 1
crossing = brentq(conversion, 0.0, GAP)
RELAX = 0.5
cross_low = brentq(lambda x: conversion(x) + RELAX, 0.0, GAP)
cross_high = brentq(lambda x: conversion(x) - RELAX, 0.0, GAP)

# ---------- indirect effect: nitrogen on C sites during growth ----------
T_GROWTH, DONORS = 2000.0, 1e19
kt_growth = KB * T_GROWTH
band_density = 2e19 * (T_GROWTH / 300.0)**1.5
def net_electrons(ef):
    return band_density * (np.exp((ef - GAP) / kt_growth)
                           - np.exp(-ef / kt_growth))
ef_si = brentq(lambda x: net_electrons(x) - DONORS, 0.0, GAP)
def donor_density(ef, mu_c_shift):
    return DONORS * np.exp(-(mu_c_shift + ef - ef_si) / kt_growth)
ef_c = brentq(lambda x: net_electrons(x) - donor_density(x, MU_WIDTH), 0.0, GAP)
assert abs((ef_c - ef_si) + MU_WIDTH / 2) < 2e-3   # minority holes neglected
growth_si = conversion_free(ef_si, T_GROWTH, MU_SI_RICH)
growth_c = conversion_free(ef_c, T_GROWTH, MU_C_RICH)

# ---------- sizes of neglected effects ----------
A_LATTICE = 4.36
site_density = 4 / (A_LATTICE * 1e-8)**3
native_fraction = 0.0
for mu, ef in ((MU_SI_RICH, ef_si), (MU_C_RICH, ef_c)):
    total = sum(m * site_density * np.exp(-free_energy(d, mu, ef, T_GROWTH)
                                          / kt_growth)
                for d, m in ((v_si, 1), (cav, 4), (v_c, 1)))
    native_fraction = max(native_fraction, 4 * total / net_electrons(ef))
assert native_fraction < 1e-2

def image_potential(eta):
    """Potential at a unit charge from its images and background, L = 1."""
    grid = np.array([v for v in product(range(-5, 6), repeat=3) if any(v)])
    r = np.sqrt((grid**2).sum(1))
    g2 = (2 * np.pi * r)**2
    return (np.sum(erfc(eta * r) / r)
            + np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2)))
            - np.pi / eta**2 - 2 * eta / np.sqrt(np.pi))
image = image_potential(2.0)
assert abs(image - image_potential(1.6)) < 1e-8
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10
EPS_R = 10.0
def image_size(q, cells):
    return q**2 * abs(image) * coulomb / (2 * EPS_R * cells * A_LATTICE)
BARRIER, ATTEMPT = 2.5, 1e13
GAP_SLOPE = 4e-4
gap_shrink = GAP_SLOPE * (T_ANNEAL - 300)

# ---------- printed results ----------
print(f"Gap {GAP} eV; bonds Si-C {BOND_SIC}, C-C {BOND_CC}, Si-Si {BOND_SISI} eV")
print(f"Orbital energies: Si {ORBITAL[SI]}, C {ORBITAL[C]} eV")
print(f"On-site repulsion: Si {REPULSION[SI]}, C {REPULSION[C]} eV")
print(f"Hopping {HOPPING} eV; charging constant {CHARGING} eV")
print(f"mu_Si: Si-rich {MU_SI_RICH:.2f}, C-rich {MU_C_RICH:.2f} eV")
print(f"mu_C: Si-rich {pair_energy-MU_SI_RICH:.2f}, "
      f"C-rich {pair_energy-MU_C_RICH:.2f} eV")
for name, d in (("V_Si", v_si), ("CAV", cav), ("V_C", v_c)):
    print(f"{name}: atoms added (Si, C) = {tuple(d['added'])}")
for name, values in levels.items():
    for q, e in values.items():
        if 0 < e < GAP:
            print(f"{name} level ({q+1:+d}/{q:+d}): {e:.3f} eV")
print(f"Lattice part of conversion: {lattice_step:.3f} eV")
print(f"Lattice part, 216 minus 64 sites: {cell_shift:.1e} eV")
print(f"Neutral-to-neutral conversion: {neutral_step:.3f} eV")
for name, d in (("V_Si", v_si), ("CAV", cav), ("V_C", v_c)):
    print(f"{name} formation at E_F=1.6 eV: Si-rich "
          f"{formation(d, MU_SI_RICH, 1.6)[0]:.3f}, C-rich "
          f"{formation(d, MU_C_RICH, 1.6)[0]:.3f} eV")
print(f"Largest change of conversion energy with mu: {mu_spread:.1e} eV")
print(f"Control V_Si->V_C, Si-rich minus C-rich: {control_shift:.3f} eV")
for ef in (0.3, 1.6, 2.9):
    qv, qc = formation(v_si, MU_SI_RICH, ef)[1], formation(cav, MU_SI_RICH, ef)[1]
    log_ratio = (np.log(4) - conversion_free(ef, T_ANNEAL) / kt_anneal) / np.log(10)
    print(f"E_F={ef} eV: q(V_Si)={qv:+d}, q(CAV)={qc:+d}, "
          f"dE={conversion(ef):.3f} eV, log10([CAV]/[V_Si]) "
          f"at {T_ANNEAL:.0f} K={log_ratio:.2f}")
hop = lattice_step + cav["el"][3][q_v_mid] - v_si["el"][3][q_v_mid]
print(f"E_F=1.6 eV: hop at fixed charge {q_v_mid:+d}: {hop:.3f} eV")
print(f"E_F=1.6 eV: then release of {q_cav_mid-q_v_mid} electrons: "
      f"{conversion(1.6)-hop:.3f} eV")
print(f"CAV charge at 1.6 eV if Si orbitals are lowered to C: {q_lowered:+d}")
print(f"Crossing Fermi level: {crossing:.3f} eV")
print(f"Integral of charge difference, {ef_low} to {ef_high} eV, "
      f"{T_ANNEAL:.0f} K: {charge_integral:.5f} eV")
print(f"Free-energy change over same range: {free_change:.5f} eV")
print(f"Growth {T_GROWTH:.0f} K, Si-rich donors: {DONORS:.2e} cm^-3")
print(f"Growth, C-rich donors: {donor_density(ef_c, MU_WIDTH):.2e} cm^-3")
print(f"Growth E_F: Si-rich {ef_si:.3f}, C-rich {ef_c:.3f} eV")
print(f"Growth dF: Si-rich {growth_si:.3f}, C-rich {growth_c:.3f} eV")
print(f"Charge on V_Si, CAV and V_C/electrons, upper bound: {native_fraction:.1e}")
print(f"Electron density/band density, Si-rich: {DONORS/band_density:.3f}")
print(f"Crossing if relaxation shifts dE by +/-{RELAX} eV: "
      f"{cross_high:.3f} (-), {cross_low:.3f} (+) eV")
print(f"Entropy of 3 k_B at {T_ANNEAL:.0f} K: {3*kt_anneal:.3f} eV")
print(f"Gap shrinkage 300 to {T_ANNEAL:.0f} K (rough): {gap_shrink:.2f} eV")
print(f"Effect on dE at 1.6 eV if valence edge takes half: "
      f"{0.5*gap_shrink*abs(q_cav_mid-q_v_mid):.2f} eV")
print(f"Image energy, |q|=1 and 2, 64 sites, eps_r={EPS_R:.0f}: "
      f"{image_size(1, 2):.3f}, {image_size(2, 2):.3f} eV")
print(f"Image energy, |q|=1 and 2, 216 sites: "
      f"{image_size(1, 3):.3f}, {image_size(2, 3):.3f} eV")
for temp in (300.0, T_ANNEAL):
    wait = np.exp(BARRIER / (KB * temp)) / ATTEMPT
    print(f"Hop time, barrier {BARRIER} eV, attempt {ATTEMPT:.0e} /s, "
          f"{temp:.0f} K: {wait:.1e} s")
print("all tests passed")
```

Output:

```
Gap 3.2 eV; bonds Si-C 3.2, C-C 3.1, Si-Si 2.3 eV
Orbital energies: Si 2.0, C 0.45 eV
On-site repulsion: Si 0.7, C 1.0 eV
Hopping 0.3 eV; charging constant 0.5 eV
mu_Si: Si-rich -4.60, C-rich -5.20 eV
mu_C: Si-rich -8.20, C-rich -7.60 eV
V_Si: atoms added (Si, C) = (-1, 0)
CAV: atoms added (Si, C) = (-1, 0)
V_C: atoms added (Si, C) = (0, -1)
V_Si level (+2/+1): 0.174 eV
V_Si level (+1/+0): 0.647 eV
V_Si level (+0/-1): 1.493 eV
V_Si level (-1/-2): 2.500 eV
V_Si level (-2/-3): 3.000 eV
CAV level (+2/+1): 1.107 eV
CAV level (+1/+0): 1.778 eV
CAV level (+0/-1): 2.719 eV
Lattice part of conversion: 0.300 eV
Lattice part, 216 minus 64 sites: -2.8e-13 eV
Neutral-to-neutral conversion: -0.583 eV
V_Si formation at E_F=1.6 eV: Si-rich 7.400, C-rich 6.800 eV
CAV formation at E_F=1.6 eV: Si-rich 6.746, C-rich 6.146 eV
V_C formation at E_F=1.6 eV: Si-rich 3.142, C-rich 3.742 eV
Largest change of conversion energy with mu: 1.8e-15 eV
Control V_Si->V_C, Si-rich minus C-rich: -1.200 eV
E_F=0.3 eV: q(V_Si)=+1, q(CAV)=+2, dE=-2.521 eV, log10([CAV]/[V_Si]) at 1200 K=10.38
E_F=1.6 eV: q(V_Si)=-1, q(CAV)=+1, dE=-0.654 eV, log10([CAV]/[V_Si]) at 1200 K=2.81
E_F=2.9 eV: q(V_Si)=-2, q(CAV)=-1, dE=1.043 eV, log10([CAV]/[V_Si]) at 1200 K=-4.25
E_F=1.6 eV: hop at fixed charge -1: 0.643 eV
E_F=1.6 eV: then release of 2 electrons: -1.296 eV
CAV charge at 1.6 eV if Si orbitals are lowered to C: -1
Crossing Fermi level: 2.076 eV
Integral of charge difference, 1.0 to 2.4 eV, 1200 K: 1.85396 eV
Free-energy change over same range: 1.85396 eV
Growth 2000 K, Si-rich donors: 1.00e+19 cm^-3
Growth, C-rich donors: 1.75e+18 cm^-3
Growth E_F: Si-rich 2.590, C-rich 2.290 eV
Growth dF: Si-rich 0.833, C-rich 0.465 eV
Charge on V_Si, CAV and V_C/electrons, upper bound: 5.9e-05
Electron density/band density, Si-rich: 0.029
Crossing if relaxation shifts dE by +/-0.5 eV: 2.538 (-), 1.677 (+) eV
Entropy of 3 k_B at 1200 K: 0.310 eV
Gap shrinkage 300 to 1200 K (rough): 0.36 eV
Effect on dE at 1.6 eV if valence edge takes half: 0.36 eV
Image energy, |q|=1 and 2, 64 sites, eps_r=10: 0.234, 0.937 eV
Image energy, |q|=1 and 2, 216 sites: 0.156, 0.625 eV
Hop time, barrier 2.5 eV, attempt 1e+13 /s, 300 K: 1.0e+29 s
Hop time, barrier 2.5 eV, attempt 1e+13 /s, 1200 K: 3.2e-03 s
all tests passed
```
